\section*{Proton drift time across a thin oxide, with its limits}

\section*{Question}

A proton moves through an oxide film of thickness $L=10$ nm at $T=300$ K. Its diffusivity is $D=10^{-12}$ cm$^2$/s and the macroscopic field inside the oxide is $F=1$ MV/cm, directed from the gate at $x=0$ towards the silicon at $x=L$.

The algebra is in atomic units, so the elementary charge and $\hbar$ are one and $F$ is also the force on the proton. Numbers are in engineering units. Where needed, take these rough values for thermal SiO$_2$: hop length $a=0.3$ nm, attempt frequency $\nu=10^{13}$ s$^{-1}$, relative permittivity $\epsilon_r=3.9$.

\begin{enumerate}
\item[(a)] Derive the mobility from $D$, and find the drift velocity and drift time.
\item[(b)] Find the mean passage time when diffusion is included, and estimate the spread of arrival times.
\item[(c)] How does the finite hop length change the velocity?
\item[(d)] What hopping barrier does the given $D$ imply, and what is the drift time at 398 K?
\item[(e)] Protons of areal density $N=10^{12}$ cm$^{-2}$ cross together as a thin sheet at fixed oxide voltage. Find their transit time.
\item[(f)] A proton starts one hop from a metal gate. How does its image charge change the time to cross?
\item[(g)] Estimate the drift time of a deuteron.
\item[(h)] Compare the model with a real gate oxide.
\end{enumerate}

\section*{Answer (a): mobility and drift time}

Let $n(x)$ be the proton density and $\mu$ the mobility. For dilute protons near equilibrium the flux is
\begin{equation}
J=\mu F n-D\frac{dn}{dx}.
\end{equation}
To relate $\mu$ to $D$, close both ends of the film and wait for equilibrium. The potential energy is $-Fx$, so the Boltzmann distribution is $n\propto e^{Fx/kT}$ and $dn/dx=Fn/kT$. No flux can remain, hence
\begin{equation}
0=\mu Fn-\frac{DFn}{kT}\quad\Rightarrow\quad \mu=\frac{D}{kT}.
\end{equation}
At low field $\mu$ and $D$ are properties of the material, not of the ends, so the same $\mu$ holds in an open film. Then
\begin{equation}
v=\mu F=\frac{DF}{kT},\qquad t=\frac Lv=\frac{L\,kT}{DF}.
\end{equation}

The relation does not need identical sites. It was checked on a periodic ring of eight sites with random site energies within $\pm kT$ and random saddles between $1.5\,kT$ and $3\,kT$. There $D$ came from the decay of a long-wave density ripple and $\mu$ from the current in a weak field. The ratio $\mu kT/D$ was 1.000001.

For the numbers, define the field energy across the film in thermal units, $P=FL/kT$. The oxide voltage is 1 V and $kT=0.02585$ eV, so $P=1/0.02585=38.68$. Since $t=L^2/(DP)$ and $L^2=10^{-12}$ cm$^2$,
\begin{equation}
t=\frac{10^{-12}\ \text{cm}^2}{(10^{-12}\ \text{cm}^2/\text{s})(38.68)}=25.85\ \text{ms}\approx 26\ \text{ms}.
\end{equation}
This is $1.07\times10^{15}$ atomic units of time. The velocity is $v=L/t=387$ nm/s, or 3870 \AA/s, and the mobility is $3.87\times10^{-11}$ cm$^2$/Vs.

\section*{Answer (b): diffusion during the drift}

Inject one proton per unit time at $x=0$, let none leave there, and remove each proton when it reaches $x=L$. In the steady state the number present equals the injection rate times the mean time spent inside. With unit rate, that number is the mean passage time. The flux is one everywhere:
\begin{equation}
vn-D\frac{dn}{dx}=1,\qquad n(L)=0.
\end{equation}
A particular solution is $1/v$, and the homogeneous solution is $Ce^{vx/D}$. The exit condition gives $C=-e^{-vL/D}/v$, so
\begin{equation}
n(x)=\frac1v\left[1-e^{-v(L-x)/D}\right].
\end{equation}
Because $vL/D=FL/kT=P$, integration over the film gives
\begin{equation}
t_{\rm mean}=\int_0^L n\,dx=\frac Lv-\frac D{v^2}\left(1-e^{-P}\right).
\end{equation}
Relative to $L/v$ the reduction is $(1-e^{-P})/P$, here $1/38.68=2.6\%$, and $t_{\rm mean}=25.18$ ms. The time is shorter because the closed entry turns back any proton that diffuses backwards.

In the opposite limit, $P\ll1$, use $1-e^{-P}=P-P^2/2+P^3/6-\dots$:
\begin{equation}
t_{\rm mean}=\frac{L^2}{D}\left[\frac1P-\frac{1-e^{-P}}{P^2}\right]
=\frac{L^2}{D}\left[\frac12-\frac P6+\dots\right].
\end{equation}
The time tends to the diffusion time $L^2/2D$, whereas the drift formula would diverge. Drift therefore describes the crossing when $P\gg1$.

For the spread at large $P$, a packet has width $\sqrt{2Dt}$ when its centre reaches the exit. It passes at speed $v$, so the standard deviation of arrival time is $\sqrt{2Dt}/v$. With $vt=L$,
\begin{equation}
\frac{\Delta t}{t}\simeq\frac{\sqrt{2Dt}}{vt}=\sqrt{\frac{2D}{vL}}=\sqrt{\frac2P}=22.7\%.
\end{equation}
A numerical calculation of the first two passage moments, with the closed entry, gives 22.6\% of the mean. Individual protons thus arrive about 6 ms either side of the mean, which is more than the shift of the mean itself.

\section*{Answer (c): finite hops}

Let $G$ be the zero-field hop rate in each direction along $x$. In time $t$ there are on average $2Gt$ independent hops, each adding $a^2$ to the mean square displacement. Hence $2Dt=2Ga^2t$ and $G=D/a^2=1111$ s$^{-1}$.

If the saddle lies midway between sites, the field lowers the forward barrier by $Fa/2$ and raises the backward one equally. With $y=Fa/2kT$,
\begin{equation}
v_{\rm hop}=aG\left(e^y-e^{-y}\right)=2aG\sinh y.
\end{equation}
For $y\ll1$ this is $2aGy=DF/kT$, as in (a). In general
\begin{equation}
\frac{v_{\rm hop}}{v}=\frac{\sinh y}{y}.
\end{equation}
Here $y=0.03/(2\times0.02585)=0.580$. The velocity rises by 5.7\% and the drift time falls to 24.5 ms. When $y$ is well above one the velocity grows exponentially with field, and a field-independent mobility fails.

Continuous diffusion in a cosine potential of period $a$, with the barrier found in (d), gives a factor 1.054 instead of 1.057. The difference comes from the movement of the stationary points. Let $\kappa=2\pi^2E_b/a^2$ be the curvature of the cosine well. The field lowers the well bottom by $F^2/2\kappa$ and raises the saddle by the same amount, beyond the linear shift. The barrier gains $F^2/\kappa=7.7\times10^{-5}$ eV, which reduces the rate by 0.3\%.

\section*{Answer (d): barrier and temperature}

Write $G=\nu e^{-E_b/kT}$. Then
\begin{equation}
E_b=kT\ln\frac{\nu}{G}=0.02585\ln\frac{10^{13}}{1111}=0.593\ \text{eV}.
\end{equation}
This value depends on the chosen $\nu$ and $a$. Hold $\nu$, $a$, $E_b$ and $F$ fixed and change the temperature from $T_1$ to $T_2$. Since $t\propto T/D$,
\begin{equation}
\frac{t(T_2)}{t(T_1)}=\frac{T_2}{T_1}
\exp\left[-E_b\left(\frac1{kT_1}-\frac1{kT_2}\right)\right].
\end{equation}
From 300 K to 398 K the drift time falls to 0.12 ms, about 200 times shorter. The linear factor $T_2/T_1$ slightly opposes the fall, because heat weakens the bias that a given field puts on the hops.

At 300 K, a barrier change of $kT\ln10=0.060$ eV changes the time tenfold. The 26 ms is therefore no more certain than the diffusivity from which it follows.

\section*{Answer (e): a sheet of protons}

Let the sheet be at $x$, with field $F_1$ on the gate side and $F_2$ on the silicon side. Gauss's law gives $F_2-F_1=s$, where $s=4\pi N/\epsilon_r$ in atomic units. The fixed oxide voltage requires
\begin{equation}
F_1x+(F_1+s)(L-x)=FL
\quad\Rightarrow\quad F_1=F-s\left(1-\frac xL\right).
\end{equation}
A sheet exerts no net force on itself, so the field that moves it is the mean of the two sides:
\begin{equation}
F_{\rm sheet}=F_1+\frac s2=F+s\left(\frac xL-\frac12\right).
\end{equation}
It is held back in the first half of the film and helped in the second. With $u=F_{\rm sheet}$ and $dx=L\,du/s$,
\begin{align}
t_s&=\frac{kT}{D}\int_0^L\frac{dx}{F_{\rm sheet}}
=\frac{L\,kT}{Ds}\int_{F-s/2}^{F+s/2}\frac{du}{u},\\
\frac{t_s}{t}&=\frac Fs\ln\frac{F+s/2}{F-s/2}
=1+\frac{s^2}{12F^2}+\dots,\qquad s<2F.
\end{align}
The first-order effects of the two halves cancel. For the given $N$, $s=0.464$ MV/cm, nearly half the applied field, yet the transit time rises by only 1.9\%, to 26.3 ms. As $s$ approaches $2F$ the field on the sheet at the entry vanishes and this drift time diverges. Diffusion, left out here, would keep the time finite.

The result holds for a smooth, rigid sheet. At this density the protons are about 10 nm apart, as far as the film is thick, so the sheet's contribution to the field on any one of them can differ much from its average. A proton's own image, left out here and treated for the gate alone in (f), is not small either. With both electrodes taken as metal and their images summed, it pulls harder than the rest of the sheet within about 3 nm of an electrode, and it is still about two thirds of the sheet force nearer the middle. On average the front of the sheet feels a field larger by $s$ than the back, so mutual repulsion broadens the arrival.

\section*{Answer (f): starting beside the gate}

A proton at distance $x$ from an ideal metal has an image of charge $-1$ at distance $2x$ from itself. The attraction is $1/[\epsilon_r(2x)^2]$. The work needed to remove the proton to infinity is
\begin{equation}
\int_x^\infty\frac{dx'}{4\epsilon_rx'^2}=\frac Ax,\qquad A=\frac1{4\epsilon_r},
\end{equation}
so the potential energy, with the applied field, is
\begin{equation}
U(x)=-\frac Ax-Fx.
\end{equation}
Setting $U'=A/x^2-F=0$ gives $x_m=\sqrt{A/F}$. There $U''=-2A/x_m^3<0$, so this is a maximum, of height $U(x_m)=-2\sqrt{AF}$. With $A=0.0923$ eV nm and $F=0.1$ eV/nm, $x_m=0.96$ nm and $U(x_m)=-0.192$ eV. At the first site, $x=0.3$ nm, $U=-0.308-0.030=-0.338$ eV. The proton must climb 0.146 eV, or $5.6\,kT$, before the field can carry it away.

To find the time, use sites at distances $ma$ from the gate, with $m=1,\dots,M+1$ and energies $U_m=U(ma)$. The proton starts at site 1, cannot enter the gate, and leaves on reaching site $M+1$. Let $\bar U_n=(U_n+U_{n+1})/2$. Lowering or raising each barrier by half the energy difference gives the rates
\begin{equation}
n\to n+1:\ Ge^{-(\bar U_n-U_n)/kT},\qquad
n+1\to n:\ Ge^{-(\bar U_n-U_{n+1})/kT}.
\end{equation}
As in (b), feed in one proton per unit time. If $p_n$ is the mean number on site $n$, the current through every bond is one:
\begin{equation}
Ge^{-\bar U_n/kT}\left(p_ne^{U_n/kT}-p_{n+1}e^{U_{n+1}/kT}\right)=1.
\end{equation}
Divide by the prefactor and sum from $n=m$ to $M$. The terms cancel in pairs, and $p_{M+1}=0$, so
\begin{equation}
p_m=\frac1G\sum_{n=m}^{M}e^{(\bar U_n-U_m)/kT},\qquad
t_{\rm gate}=\sum_{m=1}^{M}p_m.
\end{equation}

Take $M=33$ hops, a path of 9.9 nm. Since the path starts at 0.3 nm, the exit site lies 0.2 nm beyond the film; stopping one hop earlier would change the time with the image by only 0.1\%. Without the image term the sum gives 23.9 ms. With it the sum gives 728 ms, about 30 times longer. Direct solution of the rate equations agrees with the sum to better than one part in $10^8$ in both cases.

So the 26 ms of (a) is a drift time for a proton already free of the gate. For a start beside the gate, release sets the time in this model. The factor 30 is not robust. It depends strongly on where the first site lies and on how the steep well beside the gate is divided into sites. With the same hop length, a first site at 0.4 nm gives 80 ms and one at 0.2 nm about 180 s, while continuous diffusion from 0.3 nm gives about 120 ms. A classical image law at one hop length is also doubtful, and chemical binding at the interface is left out. The image attraction of the silicon, at the far side, is also omitted.

\section*{Answer (g): deuterium}

Keep the potential energy, temperature and field fixed and change the mass $m$. Classically, the hop rate is the thermal flux over the saddle,
\begin{equation}
G_{\rm cl}=\sqrt{\frac{kT}{2\pi m}}\;
\frac{e^{-E_b/kT}}{\int_{\rm well}e^{-V/kT}dx}.
\end{equation}
The mass enters through the mean speed alone. The deuteron is slower by $\sqrt{m_D/m_H}=1.414$, and its drift time is 36.6 ms.

The levels in the well are quantized, however. Let $\omega=2\pi\nu$ and $w=\omega/kT$. A harmonic well has
\begin{equation}
Z=\sum_{j=0}^{\infty}e^{-(j+1/2)w}=\frac{e^{-w/2}}{1-e^{-w}}=\frac1{2\sinh(w/2)}.
\end{equation}
The flux over the saddle is $\int_{E_b}^\infty e^{-E/kT}dE/2\pi$ divided by $Z$, so the rate is proportional to $\sinh(w/2)$. For the proton $w_H=1.60$, and for the deuteron $w_D=w_H/1.414=1.13$. The time ratio becomes
\begin{equation}
\frac{\sinh(w_H/2)}{\sinh(w_D/2)}=1.489,
\end{equation}
which returns to 1.414 when $w\ll1$. The lighter particle has the higher zero-point energy and so the lower remaining barrier.

Tunnelling adds to this. Near the saddle take an inverted parabola with the same $\omega$. With energy $\varepsilon\omega$ from its top and scaled distance $q$, $\psi''+(q^2+2\varepsilon)\psi=0$. The outgoing wave at large $q$ is $\tau q^{i\varepsilon-1/2}e^{iq^2/2}$. Continue it to negative $q$ through the upper half-plane, where it first decays and then is the dominant term. Putting $q=|q|e^{i\pi}$ gives the reflected amplitude $\rho=-ie^{-\pi\varepsilon}\tau$. Since $|\rho|^2+|\tau|^2=1$, the transmission is $|\tau|^2=1/(1+e^{-2\pi\varepsilon})$.

Average this over thermal energies, with $\eta=\varepsilon w$ the energy in units of $kT$. The lower limit may be taken to $-\infty$ because the barrier is many $kT$ high. With $z=e^{-2\pi\eta/w}$,
\begin{equation}
\int_{-\infty}^{\infty}\frac{e^{-\eta}d\eta}{1+e^{-2\pi\eta/w}}
=\frac w{2\pi}\int_0^\infty\frac{z^{w/2\pi-1}}{1+z}dz
=\frac{w/2}{\sin(w/2)},
\end{equation}
for $w<2\pi$. This factor is larger for the proton, and the time ratio rises to 1.573. With these rough inputs the deuteron takes 41 ms. The ratio is sensitive to $\omega$. In the cosine potential of (c), with the barrier of (d), a proton would vibrate at $1.8\times10^{13}$ s$^{-1}$ instead of $10^{13}$ s$^{-1}$, and the same formulas would give a ratio of about 2. Motion transverse to the path, which also has zero-point energy, is left out.

\section*{Answer (h): a real gate oxide}

The thickness and field are ordinary for a thermal SiO$_2$ gate oxide, but the given diffusivity is high. Activation energies for proton transport in this oxide are roughly 0.8 eV, against the 0.59 eV implied here. With $\nu$, $a$ and $T$ held fixed, the extra 0.21 eV is worth about $10^{3.5}$ in time, which turns 26 ms into more than a minute. Transport in the real glass is also dispersive: a wide range of hop times replaces the single $D$, and the spread in (b) no longer applies. The assumptions of a single $D$ of the given size and of a free start matter far more than the corrections of a few per cent to the mean time in (b), (c) and (e).

Breakdown is not the limit, since $F$ is a tenth of a rough breakdown field of 10 MV/cm. Nor does direct electron tunnelling matter. The field pulls electrons from the silicon towards the gate, so in this estimate alone let $x$ be the distance from the silicon. For a rough barrier $\phi=3.1$ eV and an electron mass $m_e^*$ of half the free mass, the leading transmission is $e^{-K}$ with
\begin{equation}
K=2\int_0^L\sqrt{2m_e^*(\phi-Fx)}\,dx
=\frac{4\sqrt{2m_e^*}}{3F}\left[\phi^{3/2}-(\phi-FL)^{3/2}\right]=117,
\end{equation}
or about $10^{-51}$. Leakage through defects is outside this estimate.

\section*{Table of computed values}
\begin{verbatim}
temperature: 300 K
given proton diffusivity: 1e-12 cm2/s
oxide field: 1 MV/cm
oxide thickness: 10 nm
thermal energy: 0.02585 eV
proton mobility: 3.868e-11 cm2/Vs
drift velocity: 386.8 nm/s
drift velocity converted: 3868 angstrom/s
drift time: 25.85 ms
drift time converted: 1.069e+15 atomic units of time
oxide voltage: 1 V
field energy over thermal energy P: 38.68
disordered ring: mobility*kT/diffusivity: 1.000001
mean passage time with diffusion: 25.18 ms
relative arrival spread, numerical: 22.58 %
relative arrival spread, sqrt(2/P): 22.74 %
rough hop length: 0.3 nm
rough attempt frequency: 1e+13 1/s
hop rate per direction: 1111 1/s
implied hopping barrier: 0.5925 eV
half field drop per hop over kT: 0.5802
finite-hop velocity factor: 1.0571
cosine-potential velocity factor: 1.0538
drift time with finite hops: 24.46 ms
hot operating temperature: 398 K
drift time when hot: 0.1214 ms
barrier change for tenfold time: 0.05953 eV
rough relative permittivity: 3.9
chosen proton sheet density: 1e+12 1/cm2
field step at proton sheet: 0.464 MV/cm
space-charge time factor: 1.0185
drift time with space charge: 26.33 ms
image energy coefficient: 0.09231 eV nm
distance of image maximum from gate: 0.9608 nm
number of hops in gate-start chain: 33
gate-start chain length: 9.9 nm
chain time without image well: 23.88 ms
chain time with image well: 727.7 ms
image-well slowing factor: 30.48
deuteron/proton time, classical: 1.414
deuteron/proton time, quantized well: 1.489
deuteron/proton time, also tunnelling: 1.573
deuteron drift time, classical: 36.55 ms
deuteron drift time, also tunnelling: 40.67 ms
rough electron barrier: 3.1 eV
rough electron mass ratio: 0.5
electron WKB exponent: 116.6
log10 of electron transmission: -50.66
rough breakdown field: 10 MV/cm
field over rough breakdown field: 0.1
\end{verbatim}
